# Surface Absorption Between Diffusion and Ballistic Flight: The Two-Flux Boundary Condition

Carriers in a solid move towards a plane surface. The surface absorbs a fraction $\alpha$ of those that arrive, whatever their energy and angle, and returns the rest. A drift-diffusion calculation knows only the density $n$ and the net flux $J$, so it needs a relation between the two at the surface.

The $x$ axis points into the surface, $\mu=v_x/v$ is the direction cosine, and $J$ is a particle flux, positive into the surface. The band is isotropic. The distribution $f(v,\mu)$ is normalized by

$$n=2\pi\int_0^\infty v^2dv\int_{-1}^{1}d\mu\,f ,$$

and $\bar v$ is the mean speed. The one-way fluxes $G_+$ (towards the surface) and $G_-$ (away from it) are both counted positive, so $J=G_+-G_-$.

## (a) One-way fluxes

**Suppose each hemisphere of directions is filled isotropically, with the same speed distribution but different amplitudes. Express $G_\pm$ through $n$ and $J$.**

Write $f=a_+g(v)$ for $\mu>0$ and $f=a_-g(v)$ for $\mu<0$. Each hemisphere spans a unit range of $\mu$, so it holds the density

$$n_\pm=2\pi a_\pm\int_0^\infty v^2g\,dv,\qquad n=n_++n_- .$$

The flux carries an extra factor $v|\mu|$:

$$G_\pm=2\pi a_\pm\int_0^\infty v^3g\,dv\int_0^1\mu\,d\mu=\frac{n_\pm\bar v}{2},\qquad \bar v=\frac{\int v^3g\,dv}{\int v^2g\,dv}.$$

The factor $1/2$ is the mean of $|\mu|$ over a hemisphere. Adding and subtracting the two fluxes gives

$$G_++G_-=\frac{n\bar v}{2},\qquad G_+-G_-=J .$$

Half the sum and half the difference of these equations give

$$G_\pm=\frac{n\bar v}{4}\pm\frac J2 . \tag{1}$$

The familiar $n\bar v/4$ is thus the one-way flux at zero net flux. A net flux raises the forward stream and lowers the backward one.

## (b) The boundary condition

**Use the balance at the surface to find $J$ in terms of $n$. Then let the surface also emit carriers.**

The returned stream is $G_-=(1-\alpha)G_+$, hence $J=G_+-G_-=\alpha G_+$. Inserting $G_+$ from (1),

$$J=\alpha\left(\frac{n\bar v}{4}+\frac J2\right)\quad\Rightarrow\quad J\,\frac{2-\alpha}{2}=\frac{\alpha n\bar v}{4},$$

and therefore

$$\boxed{J=\frac{\alpha}{2(2-\alpha)}\,n\bar v} \tag{2}$$

At $\alpha=1$ nothing returns. All carriers at the surface then move forward with mean normal velocity $\bar v/2$, and $J=n\bar v/2$, as (2) says. For small $\alpha$, (2) becomes $\alpha n\bar v/4$ to leading order.

Now let the surface emit isotropically, with the same speed distribution, and be in equilibrium with a density $n_s$. At $n=n_s$ emission must balance absorption, so the emitted flux is $\alpha n_s\bar v/4$. The balance becomes $J=\alpha G_+-\alpha n_s\bar v/4$, and the same algebra gives

$$J=\frac{\alpha}{2(2-\alpha)}\,(n-n_s)\bar v . \tag{3}$$

## (c) The usual condition

**The usual condition is $J=\alpha n\bar v/4$. What does it assume, and how large is its error?**

It takes the incident flux to be $G_+=n\bar v/4$, which requires half the carriers at the surface to be moving away from it. Yet the same surface returns only $G_-=(1-\alpha)n\bar v/4$. The density that belongs to these two streams is, by part (a),

$$\frac{2}{\bar v}(G_++G_-)=\frac{2}{\bar v}\,\frac{n\bar v}{4}(2-\alpha)=n\left(1-\frac\alpha2\right),$$

and not $n$. The condition counts returning carriers that have been absorbed. Dividing it by (2) gives the same factor:

$$\frac{J_{\rm usual}}{J}=\frac{\alpha/4}{\alpha/[2(2-\alpha)]}=1-\frac\alpha2 .$$

At a given surface density the usual flux is therefore 5% below the two-flux value at $\alpha=0.1$, 25% below at $\alpha=0.5$, and 50% below at full absorption.

## (d) A second closure

**Drift-diffusion theory can be based on $f=f_0(v)+\mu f_1(v)$ instead. Does (2) survive? Is this distribution acceptable near full absorption?**

The term odd in $\mu$ adds nothing to the density or to the mean speed, so $n\bar v=4\pi\int v^3f_0\,dv$. The net flux comes from that term alone:

$$J=2\pi\int v^3f_1\,dv\int_{-1}^1\mu^2d\mu=\frac{4\pi}{3}\int v^3f_1\,dv .$$

The forward flux is

$$G_+=2\pi\int v^3\left[f_0\int_0^1\mu\,d\mu+f_1\int_0^1\mu^2d\mu\right]dv
=\pi\int v^3f_0\,dv+\frac{2\pi}{3}\int v^3f_1\,dv=\frac{n\bar v}{4}+\frac J2 .$$

This is (1) again, for any $f_1$. A field that changes $f_1$ leaves the relation intact, provided $J$ is the total flux, drift included. Condition (2) then follows as before.

Positivity is another matter. Take $f_1=cf_0$. Then $J=cn\bar v/3$, and (2) requires $c=3\alpha/[2(2-\alpha)]$. The smallest value of $f$, at $\mu=-1$, is $f_0(1-c)$. It is non-negative if $3\alpha\le4-2\alpha$, that is, if $\alpha\le0.8$. Above this value the distribution is negative for some directions. The half-isotropic distribution of part (a) stays positive up to $\alpha=1$ and gives the same condition, so it is the better basis for (2) there.

## (e) From diffusion to ballistic flight

**A reservoir of density $n_0$ feeds a field-free layer of width $L$ at $x=0$ and absorbs everything that comes back. The surface with absorption $\alpha$ is at $x=L$. Scattering is elastic and isotropic, with a mean free path $\lambda$ independent of energy. Find $J$.**

The steady Boltzmann equation is

$$v\mu\frac{\partial f}{\partial x}=-\frac v\lambda\left(f-\frac12\int_{-1}^1f\,d\mu'\right).$$

The speed cancels, so the speed distribution injected by the reservoir persists throughout the layer, and $\bar v$ is constant. Integrating over velocity makes the right side vanish, hence $dJ/dx=0$. Multiplying by $\lambda\mu$ before integrating gives

$$\lambda\frac{d}{dx}\left[2\pi\int v^3dv\int_{-1}^1\mu^2f\,d\mu\right]=-J ,$$

because the isotropic part of the right side drops out when weighted with $\mu$. In the half-isotropic closure $\mu^2$ averages to $1/3$ in each hemisphere, so the bracket is $(n_++n_-)\bar v/3=n\bar v/3$. The result is

$$J=-D\frac{dn}{dx},\qquad D=\frac{\bar v\lambda}{3}.$$

The layer now has three density drops in series.

*Entrance.* The reservoir is an emitting surface with $\alpha=1$ and $n_s=n_0$. The flux into it is $-J$, so (3) reads $-J=[n(0)-n_0]\bar v/2$, or $n_0-n(0)=2J/\bar v$.

*Bulk.* Since $J$ is constant, $n(0)-n(L)=JL/D=(3L/\lambda)\,J/\bar v$.

*Exit.* Solving (2) for the density, $n(L)=2(2-\alpha)J/(\alpha\bar v)=(4/\alpha-2)\,J/\bar v$.

In the sum the $2$ of the entrance cancels the $-2$ of the exit:

$$\frac{n_0\bar v}{J}=\frac{3L}{\lambda}+\frac4\alpha . \tag{4}$$

For $3L/\lambda\gg4/\alpha$ this is the diffusion result $J=Dn_0/L$. For $L\to0$ it is $J=\alpha n_0\bar v/4$, the correct ballistic flux: without scattering, $n_0\bar v/4$ arrives and the fraction $\alpha$ stays.

The ballistic limit has the form of the usual condition, but with the reservoir density in it. The local density is lower, because the forward half $n_0/2$ is joined by a returning $(1-\alpha)n_0/2$, which makes $n=n_0(1-\alpha/2)$. Putting this $n$ into (2) gives $\alpha n_0\bar v/4$ back. The expression $\alpha n\bar v/4$ is thus right here for the density of the source and wrong for the density at the surface.

## (f) When the usual condition matters

**Repeat (e) with the usual condition at both faces.**

With emission included, the usual condition at the entrance is $J=[n_0-n(0)]\bar v/4$, a drop of $4J/\bar v$. The exit contributes $4/\alpha$, so

$$\frac{n_0\bar v}{J_{\rm usual}}=4+\frac{3L}{\lambda}+\frac4\alpha,\qquad
\frac{J_{\rm usual}-J}{J}=-\frac{4}{4+3L/\lambda+4/\alpha}. \tag{5}$$

For $\alpha=1$ and $L\to0$ the flux is $n_0\bar v/8$, half the ballistic value. In a thick layer the error fades even at full absorption, since the bulk then controls the current. At $\alpha=1$ it falls below 5% when $8+3L/\lambda>80$, that is, for $L>24\lambda$. A small $\alpha$ also hides it, because $4/\alpha$ dominates.

One mixed choice gives the right total for a wrong reason. If $n(0)=n_0$ is imposed at the entrance and the usual condition is used at the exit, the sum is $3L/\lambda+4/\alpha$, as in (4). A drop of $2J/\bar v$ is missing at the entrance and an equal one is added at the exit. The current is right, but the density in the layer is too high by $2J/\bar v$.

## (g) How good is the closure?

**Near a real absorbing surface the two hemispheres are not isotropic. Compare (2) with the Boltzmann equation of part (e) for a thick layer, and find how the result depends on $\alpha$ if carriers return diffusely.**

Two densities must be kept apart. The *extrapolated* density continues the straight bulk profile to the surface, and it is what a diffusion calculation supplies. The *wall* density is the true one at the surface, where the profile bends down within a few mean free paths.

The dependence on $\alpha$ can be found without solving the equation. Start from the solution for $\alpha=1$ with flux $J$ and add a uniform isotropic gas of density $n_b$. The sum still solves the linear equation and carries the same $J$, but a backward flux $n_b\bar v/4$ now leaves the wall isotropically. Diffuse return requires this flux to be $(1-\alpha)G_+$, and $G_+=J/\alpha$, so

$$\frac{n_b\bar v}{4}=\frac{1-\alpha}{\alpha}J\quad\Rightarrow\quad
\frac{n\bar v}{J}=A+4\left(\frac1\alpha-1\right), \tag{6}$$

where $A$ is the value of $n\bar v/J$ at $\alpha=1$. This holds for both densities, each with its own $A$. The two-flux condition, $n\bar v/J=4/\alpha-2$, has this form with $A=2$. The usual one, $4/\alpha$, has it with $A=4$. Both have the correct dependence on $\alpha$ for diffuse return, and the whole dispute is about one constant.

Numerical solution of the Boltzmann equation gives $A=2.131$ for the extrapolated density and $A=1.732$ for the wall density. The two-flux value lies between them, and the usual value is about twice either. In terms of $J/(n\bar v)$ at $\alpha=1$, the two-flux $0.500$ is 7% above the extrapolated coefficient $0.469$ and 13% below the wall coefficient $0.577$. The usual $0.250$ is 47% and 57% below them.

Specular return is not covered by the argument for (6), but it changes little: at $\alpha=0.5$ the extrapolated coefficient is $0.161$ instead of $0.163$, against $0.167$ from (2).

The current through a layer is less sensitive than the surface coefficient. Formula (4) was tested against the kinetic solution for seven widths from $0.01\lambda$ to $30\lambda$, for $\alpha=0.1$, $0.5$, $0.8$ and $1$, and for both kinds of return. The largest deviation among these cases was 3.3% of the kinetic current; between the sampled widths it reaches 3.4%, near $L=0.7\lambda$ at $\alpha=1$.

## (h) Electrons in the base of a GaAs transistor

**Electrons cross a uniform p-type base of width 100 nm at 300 K, and the collector junction absorbs them. Take mass $0.067\,m_e$, mobility 1500 cm²/Vs and reservoir density $10^{17}$ cm⁻³, all rough typical values. Find the current density and judge the model.**

For a Maxwellian, $\bar v=\sqrt{8kT/\pi m}=4.157\times10^7$ cm/s. The Einstein relation gives $D=38.78$ cm²/s, so

$$\lambda=\frac{3D}{\bar v}=\frac{3\times38.78}{4.157\times10^{7}}\ {\rm cm}=28.0\ {\rm nm},\qquad \frac L\lambda=3.573 .$$

The base lies in the crossover region. The ballistic limit $en_0\bar v/4$ is 166.5 kA/cm². With $\alpha=1$, (4) and (5) give

$$eJ=\frac{4\times166.5}{10.72+4}=45.2\ {\rm kA/cm^2},\qquad
eJ_{\rm usual}=\frac{4\times166.5}{10.72+8}=35.6\ {\rm kA/cm^2}.$$

The kinetic solution gives 44.5 kA/cm². The two-flux result is 2% above it and the usual one 20% below. With all else fixed, a 10 nm base gives 131 (two-flux), 73 (usual) and 127 (kinetic) kA/cm². At 1000 nm the three values are 5.99, 5.78 and 5.98 kA/cm², and the choice hardly matters. At 100 nm and $\alpha=0.1$ they are 13.1, 12.2 and 13.1 kA/cm².

Current densities of tens of kA/cm² are within the working range of GaAs heterojunction transistors. Among the simplifications estimated here at 300 K, the energy-independent free path can matter most. If scattering is elastic but $\lambda$ depends on energy, each energy crosses with probability $\lambda/(\lambda+3L/4)$, from (4) with $\alpha=1$. This function is concave in $\lambda$, while a given $D$ fixes the flux-weighted mean of $\lambda$. Any spread of $\lambda$ at fixed $D$ therefore lowers the current. The loss is 2.6% for a constant scattering time and 25% for $\lambda\propto E^2$, a steep law of the kind that weakly screened charged impurities produce. The second figure exceeds the 21% between the two boundary conditions, but it is a limiting case. In a heavily doped base the holes screen the impurities strongly, $\lambda$ varies less with energy, and the loss from this cause is smaller. An absolute prediction therefore needs the scattering law of the actual base as well as the right condition. Energy exchange with the lattice is left out of this estimate.

The collector is not a perfect absorber either. If a field of 0.1 MV/cm, below a rough breakdown value of 0.4 MV/cm, starts abruptly at the junction, wave reflection returns about 10% of the electrons on average. Treated as an equal reduction of $\alpha$ for all energies and angles, this lowers the current by about 3%. Scattering in the collector also returns some electrons. If only the first 2.6 nm count, where the potential energy falls by $kT$, and the free path is that of the base, about 6% return and the current drops by a further 2% or so. This is only an order of magnitude. The estimate ignores the field inside the layer, which cuts the return from it to about 4%. Electrons scattered deeper in the collector can also come back unless they have lost enough energy to the lattice. With no energy loss at all and the same free path, a 300 nm collector at this field would return about a quarter of the electrons and lower the current by about 9%. Degeneracy raises the mean speed by 2.3% and band nonparabolicity lowers it by 2.8%. At fixed mobility, degeneracy also raises $D$ above the value from the nondegenerate Einstein relation used here, by about 8% at the reservoir density and by less where the density is lower. Recombination in the base, for a lifetime of 1 ns, removes 0.2% of the electrons. The loss scales inversely with the lifetime and is near 2% for 0.1 ns, which very heavily doped bases can reach. The upper valleys hold less than 0.1% of the electrons.

Operation at 400 K, with mobility and $n_0$ held fixed, raises the current by 28%. This lies between the 15% rise of $\bar v\propto\sqrt T$ and the 33% rise of $D\propto T$, as it must when surface and bulk terms act in series.

Two limits remain. The electron wavelength $h/(m\bar v)=26$ nm is close to the free path. The product of wave number and free path is 6.7, so the semiclassical picture is fair rather than safe. The entrance condition also assumes a thermal, isotropic launch. An abrupt heterojunction emitter injects fast, forward-directed electrons, and a graded base adds a drift field; formula (4) covers neither case. The remaining values are in the numerical output.

## Calculated quantities

```
SURFACE COEFFICIENT J/(n v_mean), thick layer
ext = extrapolated density, wall = true wall density
alpha 1.0: two-flux 0.5000, usual 0.2500
  kinetic diffuse: ext 0.4692, wall 0.5774; specular: ext 0.4692
alpha 0.5: two-flux 0.1667, usual 0.1250
  kinetic diffuse: ext 0.1631, wall 0.1745; specular: ext 0.1612
alpha 0.1: two-flux 0.0263, usual 0.0250
  kinetic diffuse: ext 0.0262, wall 0.0265; specular: ext 0.0261
n v_mean/J at alpha=1: ext 2.1313, wall 1.7321
P1 distribution negative above alpha = 0.800
largest two-flux layer error: 3.26 %
GaAs BASE, rough inputs
T 300 K, mass 0.067 m_e, mobility 1500 cm2/Vs
width 100 nm, n0 1.0e+17 cm^-3
v_mean 4.157e+07 cm/s, D 38.78 cm2/s
mean free path 27.98 nm, L/lambda 3.573
surface velocity, alpha 1.0: two-flux 2.079e+07, usual 1.039e+07 cm/s
surface velocity, alpha 0.5: two-flux 6.928e+06, usual 5.196e+06 cm/s
surface velocity, alpha 0.1: two-flux 1.094e+06, usual 1.039e+06 cm/s
ballistic limit, alpha 1: 166.51 kA/cm2
CURRENT DENSITY in kA/cm2: two-flux, usual, kinetic
L 100 nm, alpha 1.0: 45.25, 35.58, 44.46
L 100 nm, alpha 0.5: 35.58, 29.31, 35.09
L 100 nm, alpha 0.1: 13.13, 12.17, 13.06
L 10 nm, alpha 1.0: 131.32, 73.42, 127.44
L 1000 nm, alpha 1.0: 5.99, 5.78, 5.98
mesh 12 to 24 angles per side: shift 1.9e-06 %
transmission, alpha 1.0: Monte Carlo 0.2656 +- 0.0010, kinetic 0.2670
transmission, alpha 0.5: Monte Carlo 0.2116 +- 0.0009, kinetic 0.2107
NEGLECTED EFFECTS, L 100 nm, alpha 1
J, constant scattering time: -2.6 %
J, free path ~ energy^2: -24.7 %
mean speed, degeneracy: +2.34 %
mean speed, nonparabolic (0.64 /eV): -2.81 %
L-valley/Gamma population (gap 0.29 eV, mass 0.56 m_e): 0.032 %
recombined in base (lifetime 1 ns): 0.177 %
J at 400 K, same mobility and n0: +28.0 %
collector field 0.1 MV/cm, rough breakdown 0.4 MV/cm
wave reflection 9.9 %: J -2.9 %
collector backscatter, rough 6.5 %: J -1.8 %
wavelength h/(m v_mean) 26.1 nm, k*lambda 6.7
```
